# Does a scissor-corrected host gap fix the shift of defect levels?: test program

```python
"""
Result under test: the opening G of a host gap does not fix the shift s of a
defect level measured from the valence edge. To first order, and only if the
correction keeps its host values on the host sites around the defect,
    s = w_c*G + w_L*(delta_L - delta_v),
w_c, w_L : weights of the defect state on host conduction states and on an
           added localized orbital; delta_v, delta_c, delta_L : corrections
           of valence edge, conduction edge and localized orbital;
G = delta_c - delta_v. A filled level made of cation orbitals breaks the
condition: its sites are fuller than in the host, so s is well below w_c*G
even though w_L = 0.
A scissor-like recipe here adds G*Q, measured from the valence edge, with all
eigenvalues of Q between 0 and 1. Every such recipe obeys 0 <= s <= G.
Correction operator (extended Hubbard form, per spin):
    D_ij = W_ij*(delta_ij/2 - P_ij),  P = one-spin density matrix.
Host: cubic lattice, cation sites A at +m, anion sites B at -m, hopping -t.
All energies are in eV.
"""
import numpy as np
from scipy.linalg import eigh
from scipy import constants as const

m, t = 2.0, 0.7                  # half gap and host hopping
U_A, U_B, U_L = 1.4, 3.0, 4.0    # on-site interactions
V_NN = 0.5                       # interaction between bonded orbitals
t_L = 0.25                       # hopping from interstitial to 8 neighbours
trap = 0.6                       # site-energy change of isovalent traps


def make_host(L):
    idx = np.arange(L**3).reshape(L, L, L)
    is_A = (np.indices((L, L, L)).sum(axis=0) % 2 == 0).ravel()
    H = np.diag(np.where(is_A, m, -m))
    for axis in range(3):
        nb = np.roll(idx, -1, axis=axis).ravel()
        H[idx.ravel(), nb] = -t
        H[nb, idx.ravel()] = -t
    return H, is_A, idx[:2, :2, :2].ravel()


def add_interstitial(H, corners):
    n = len(H)
    out = np.zeros((n + 1, n + 1))
    out[:n, :n] = H
    out[n, corners] = -t_L
    out[corners, n] = -t_L
    return out


def interaction(H, U):
    W = V_NN * (H != 0).astype(float)
    np.fill_diagonal(W, U)
    return W


def correction(W, P):
    return 0.5 * np.diag(np.diag(W)) - W * P


def correction_energy(W, P):
    return 0.5 * np.sum(np.diag(W) * np.diag(P)) - 0.5 * np.sum(W * P**2)


def density(vectors, nocc):
    return vectors[:, :nocc] @ vectors[:, :nocc].T


def site_U(is_A, ua, ub):
    return np.where(is_A, ua, ub)


def host_formula(L, ua, ub):
    """Edge and valence-bottom corrections from Brillouin-zone sums."""
    c = np.cos(2 * np.pi * np.arange(L) / L)
    cx, cy, cz = np.meshgrid(c, c, c, indexing="ij")
    f = 2 * t * (cx + cy + cz)
    E = np.sqrt(m**2 + f**2)
    n_A = np.mean(0.5 * (1 - m / E))
    bond = np.mean(f * cx / (2 * E))
    dc, dv = ua * (0.5 - n_A), -ub * (0.5 - n_A)
    half = m + 0.5 * (dc - dv)
    bottom = 0.5 * (dc + dv) - np.hypot(half, 6 * (t + V_NN * bond))
    return n_A, bond, dv, dc, bottom + np.hypot(m, 6 * t)


def study(L):
    """Diagonalize host, two traps and interstitial; return all data."""
    H, is_A, corners = make_host(L)
    n, nv = len(H), len(H) // 2
    e, c = np.linalg.eigh(H)
    P = density(c, nv)
    U = site_U(is_A, U_A, U_B)
    ec = np.linalg.eigvalsh(H + correction(interaction(H, U), P))
    dv, dc = ec[nv - 1] - e[nv - 1], ec[nv] - e[nv]
    r = dict(H=H, is_A=is_A, corners=corners, n=n, nv=nv, e=e, c=c, P=P,
             ec=ec, dv=dv, dc=dc, G=dc - dv)
    for name, site, change, level in (
            ("hole", int(np.flatnonzero(~is_A)[0]), trap, nv - 1),
            ("electron", int(np.flatnonzero(is_A)[0]), -trap, nv)):
        Ht = H.copy()
        Ht[site, site] += change
        et, ct = np.linalg.eigh(Ht)
        D = correction(interaction(Ht, U), density(ct, nv))
        new = np.linalg.eigvalsh(Ht + D)[level]
        wc = np.sum((c[:, nv:].T @ ct[:, level])**2)
        r[name] = (et[level] - e[nv - 1], new - et[level] - dv, wc)
    Hd = add_interstitial(H, corners)
    ed, cd = np.linalg.eigh(Hd)
    r.update(Hd=Hd, ed=ed, cd=cd, psi=cd[:, nv],
             P_full=density(cd, nv + 1), P_empty=density(cd, nv))
    return r


def interstitial_levels(r, ua, ub, ul):
    U = np.append(site_U(r["is_A"], ua, ub), ul)
    W = interaction(r["Hd"], U)
    return [np.linalg.eigvalsh(r["Hd"] + correction(W, P))[r["nv"]]
            for P in (r["P_full"], r["P_empty"])]


R = study(8)
n, nv, G, dv, dc = R["n"], R["nv"], R["G"], R["dv"], R["dc"]
Hd, psi, level0 = R["Hd"], R["psi"], R["ed"][R["nv"]]
gap0 = R["e"][nv] - R["e"][nv - 1]
gap1 = R["ec"][nv] - R["ec"][nv - 1]

# Host corrections: lattice diagonalization against Brillouin-zone sums.
n_A, bond, dv_k, dc_k, bottom_k = host_formula(8, U_A, U_B)
bottom = R["ec"][0] - R["e"][0]
assert abs(dv - dv_k) < 1e-8 and abs(dc - dc_k) < 1e-8
assert abs(bottom - bottom_k) < 1e-8
assert abs(G - (U_A + U_B) * (0.5 - n_A)) < 1e-8

# The operator is the derivative of the correction energy.
U_all = np.append(site_U(R["is_A"], U_A, U_B), U_L)
W = interaction(Hd, U_all)
D_full, D_empty = correction(W, R["P_full"]), correction(W, R["P_empty"])
rng = np.random.default_rng(3)
X = rng.normal(size=Hd.shape)
X = (X + X.T) / np.sqrt(8 * len(X))
h = 1e-3
slope = (correction_energy(W, R["P_full"] + h * X)
         - correction_energy(W, R["P_full"] - h * X)) / (2 * h)
assert abs(slope - np.sum(D_full * X)) < 1e-6

# An interaction equal for all pairs gives a pure scissor.
u_flat = 1.5
flat = correction(np.full(Hd.shape, u_flat), R["P_full"])
expected = R["ed"] + np.where(np.arange(n + 1) <= nv, -0.5, 0.5) * u_flat
assert np.allclose(np.linalg.eigvalsh(Hd + flat), expected, atol=1e-8)

# Channel weights: projections against finite differences of the level.
proj_v, proj_c, proj_L = (np.zeros_like(Hd) for _ in range(3))
proj_v[:n, :n] = R["P"]
proj_c[:n, :n] = np.eye(n) - R["P"]
proj_L[n, n] = 1.0
weights = []
for proj in (proj_v, proj_c, proj_L):
    w = psi @ proj @ psi
    up = np.linalg.eigvalsh(Hd + h * proj)[nv]
    down = np.linalg.eigvalsh(Hd - h * proj)[nv]
    assert abs((up - down) / (2 * h) - w) < 1e-5
    weights.append(w)
w_v, w_c, w_L = weights

# Filled and empty spin levels of the one-electron interstitial.
new_full, new_empty = interstitial_levels(R, U_A, U_B, U_L)
s_full, s_empty = new_full - level0 - dv, new_empty - level0 - dv
for new in (new_full, new_empty):
    assert R["ec"][nv - 1] < new < R["ec"][nv]
assert s_full < -0.1 and s_empty > G + 0.1
dL_full, dL_empty = D_full[n, n], D_empty[n, n]
est_full = w_c * G + w_L * (dL_full - dv)
est_empty = w_c * G + w_L * (dL_empty - dv)
# The estimate omits second-order mixing and off-diagonal terms.
assert abs(est_full - s_full) < 0.2 and abs(est_empty - s_empty) < 0.2

# The finite shift is the coupling-strength average of the correction.
nodes, gw = np.polynomial.legendre.leggauss(6)
path = 0.0
for x, g in zip(0.5 * (nodes + 1), 0.5 * gw):
    v = eigh(Hd + x * D_full, subset_by_index=[nv, nv])[1][:, 0]
    path += g * (v @ D_full @ v)
assert abs(path - (new_full - level0)) < 1e-5

# Scissor-like recipes stay inside the window from 0 to G.
recipes = []
for Q in (proj_c, proj_c + proj_L, np.diag(rng.random(n + 1))):
    s = np.linalg.eigvalsh(Hd + G * Q)[nv] - level0
    assert -1e-9 <= s <= G + 1e-9
    recipes.append(s)

# Same host, different localized interaction.
scan = []
for ul in (1.0, 2.5, 4.0):
    a, b = interstitial_levels(R, U_A, U_B, ul)
    scan.append((ul, a - level0 - dv, b - level0 - dv))
assert scan[0][1] - scan[-1][1] > 0.5 * G

# Total-energy correction on adding the defect electron, orbitals frozen.
e_add = (correction_energy(W, R["P_full"])
         - correction_energy(W, R["P_empty"]))
mean_D = 0.5 * (psi @ D_full @ psi + psi @ D_empty @ psi)
assert abs(e_add - mean_D) < 1e-8 and abs(e_add) < 0.15
s_total = e_add - dv

# Exchange the two host interactions: equal G, different edge shares.
U_sw = site_U(R["is_A"], U_B, U_A)
ec_sw = np.linalg.eigvalsh(
    R["H"] + correction(interaction(R["H"], U_sw), R["P"]))
dv_sw = ec_sw[nv - 1] - R["e"][nv - 1]
G_sw = ec_sw[nv] - R["e"][nv] - dv_sw
W_sw = interaction(Hd, np.append(U_sw, U_L))
s_total_sw = (correction_energy(W_sw, R["P_full"])
              - correction_energy(W_sw, R["P_empty"]) - dv_sw)
s_full_sw = interstitial_levels(R, U_B, U_A, U_L)[0] - level0 - dv_sw
assert abs(G_sw - G) < 1e-8
assert abs(s_total_sw - s_total) > 0.4 and abs(s_full_sw - s_full) > 0.4

# With host-like filling, the one-electron levels of these two traps follow
# mainly their parent edges.
hole0, s_hole, wc_hole = R["hole"]
elec0, s_elec, wc_elec = R["electron"]
assert abs(s_hole) < 0.2 * G and abs(s_elec - G) < 0.2 * G

# Exact many-electron check: valence, localized and conduction orbital.
bath, hop = 4.0, 0.4
sign, lower, one = np.diag([1.0, -1.0]), np.array([[0., 1.], [0., 0.]]), np.eye(2)
ann = []
for k in range(6):
    op = np.eye(1)
    for q in range(6):
        op = np.kron(op, sign if q < k else lower if q == k else one)
    ann.append(op)
num = [a.T @ a for a in ann]
many = U_L * num[2] @ num[3]
for spin in (0, 1):
    for orb, energy in enumerate((-bath, -U_L / 2, bath)):
        many = many + energy * num[2 * orb + spin]
    for i, j in ((0, 1), (1, 2)):
        hopping = ann[2 * i + spin].T @ ann[2 * j + spin]
        many = many - hop * (hopping + hopping.T)
count = np.rint(np.diag(sum(num))).astype(int)
ground = {}
for N in (2, 3, 4):
    pick = np.flatnonzero(count == N)
    ground[N] = np.linalg.eigvalsh(many[np.ix_(pick, pick)])[0]
removal, addition = ground[3] - ground[2], ground[4] - ground[3]
# The spin-averaged mean field puts the half-filled orbital at zero.
h1 = np.array([[-bath, -hop, 0], [-hop, 0, -hop], [0, -hop, bath]])
e1, c1 = np.linalg.eigh(h1)
one_shot = []
for nocc in (2, 1):
    hc = h1.copy()
    hc[1, 1] += U_L * (0.5 - density(c1, nocc)[1, 1])
    one_shot.append(np.linalg.eigvalsh(hc)[1])
# The static one-shot level omits correlation, small at this hopping.
assert abs(one_shot[0] - removal) < 0.1
assert abs(one_shot[1] - addition) < 0.1


# Neglected effects: self-consistency, cell size, lattice, image, heat.
def self_consistent(H, Wm, P, nocc, level):
    old = None
    for _ in range(12):
        e, c = np.linalg.eigh(H + correction(Wm, P))
        P = density(c, nocc)
        change = np.inf if old is None else abs(e[level] - old)
        old = e[level]
    assert change < 1e-4
    return e


W_host = interaction(R["H"], site_U(R["is_A"], U_A, U_B))
e_sc = self_consistent(R["H"], W_host, R["P"], nv, nv - 1)
dv_sc = e_sc[nv - 1] - R["e"][nv - 1]
G_sc = e_sc[nv] - R["e"][nv] - dv_sc
s_full_sc = self_consistent(Hd, W, R["P_full"], nv + 1, nv)[nv] - level0 - dv_sc
s_empty_sc = self_consistent(Hd, W, R["P_empty"], nv, nv)[nv] - level0 - dv_sc
assert s_full_sc < 0 and s_empty_sc > G_sc

S = study(6)
small = interstitial_levels(S, U_A, U_B, U_L)
s_small = [x - S["ed"][S["nv"]] - S["dv"] for x in small]

huang_rhys, phonon = 10.0, 0.05           # rough typical values
relax = huang_rhys * phonon
eps_r, cell_nm, madelung = 20.0, 1.6, 2.837
image = madelung * const.e / (4 * np.pi * const.epsilon_0) / (
    2 * eps_r * cell_nm * 1e-9)
gap_slope, T_use, T_ref = 3e-4, 400.0, 300.0
gap_heat = gap_slope * (T_use - T_ref)

print(f"Inputs m, t, t_L, V_NN: {m}, {t}, {t_L}, {V_NN} eV")
print(f"Inputs U_A, U_B, U_L: {U_A}, {U_B}, {U_L} eV")
print(f"Trap site-energy change: {trap} eV; host sites: {n}")
print(f"Cation occupation per spin n_A: {n_A:.4f}")
print(f"Bond density-matrix element: {bond:.4f}")
print(f"Semilocal gap: {gap0:.3f} eV; corrected gap: {gap1:.3f} eV")
print(f"delta_v: {dv:.3f} eV; delta_c: {dc:.3f} eV; G: {G:.3f} eV")
print(f"Correction at valence-band bottom: {bottom:.3f} eV")
print(f"Hole trap: semilocal level above VBM {hole0:.3f} eV")
print(f"Hole trap: w_c {wc_hole:.4f}, w_c*G {wc_hole*G:.3f} eV, s {s_hole:.3f} eV")
print(f"Electron trap: semilocal level above VBM {elec0:.3f} eV")
print(f"Electron trap: w_c {wc_elec:.4f}, w_c*G {wc_elec*G:.3f} eV, s {s_elec:.3f} eV")
print(f"Interstitial: semilocal level above VBM {level0-R['e'][nv-1]:.3f} eV")
print(f"Interstitial weights w_v, w_c, w_L: {w_v:.4f}, {w_c:.4f}, {w_L:.4f}")
print(f"delta_L filled, empty: {dL_full:.3f}, {dL_empty:.3f} eV")
print(f"Estimated s filled, empty: {est_full:.3f}, {est_empty:.3f} eV")
print(f"Diagonalized s filled, empty: {s_full:.3f}, {s_empty:.3f} eV")
print(f"Path-averaged correction, filled: {path:.4f} eV")
print(f"Direct level change, filled: {new_full-level0:.4f} eV")
print(f"Corrected filled level above VBM: {new_full-R['ec'][nv-1]:.3f} eV")
print(f"Corrected empty level above VBM: {new_empty-R['ec'][nv-1]:.3f} eV")
print(f"Corrected empty level below CBM: {R['ec'][nv]-new_empty:.3f} eV")
print(f"Scissor s, orbital L moved with valence: {recipes[0]:.3f} eV")
print(f"Scissor s, orbital L moved with conduction: {recipes[1]:.3f} eV")
for ul, a, b in scan:
    print(f"U_L {ul:.1f} eV: s filled {a:.3f} eV, s empty {b:.3f} eV")
print(f"Total-energy correction, absolute: {e_add:.3f} eV")
print(f"Total-energy level shift from VBM: {s_total:.3f} eV")
print(f"U_A and U_B exchanged: G {G_sw:.3f} eV, delta_v {dv_sw:.3f} eV")
print(f"Exchanged: total-energy shift from VBM {s_total_sw:.3f} eV")
print(f"Exchanged: s filled {s_full_sw:.3f} eV")
print(f"Cluster inputs: bath +/-{bath} eV, hopping {hop} eV")
print(f"Cluster removal: exact {removal:.3f}, one-shot {one_shot[0]:.3f} eV")
print(f"Cluster addition: exact {addition:.3f}, one-shot {one_shot[1]:.3f} eV")
print(f"Self-consistent G: {G_sc:.3f} eV")
print(f"Self-consistent s filled, empty: {s_full_sc:.3f}, {s_empty_sc:.3f} eV")
print(f"216-site host: G {S['G']:.3f} eV")
print(f"216-site s filled, empty: {s_small[0]:.3f}, {s_small[1]:.3f} eV")
print(f"216-site s hole, electron trap: {S['hole'][1]:.3f}, {S['electron'][1]:.3f} eV")
print(f"Rough Huang-Rhys factor {huang_rhys:.0f}, phonon {phonon*1000:.0f} meV")
print(f"Neglected lattice relaxation: {relax:.2f} eV")
print(f"Rough permittivity {eps_r:.0f}, cubic cell edge {cell_nm} nm")
print(f"Image-charge error with ions relaxed, unit charge: {image:.3f} eV")
print(f"Rough gap slope {gap_slope*1000:.1f} meV/K, {T_ref:.0f} to {T_use:.0f} K")
print(f"Gap narrowing on heating: {gap_heat:.3f} eV")
print("ALL CHECKS PASSED")
```

Output:

```
Inputs m, t, t_L, V_NN: 2.0, 0.7, 0.25, 0.5 eV
Inputs U_A, U_B, U_L: 1.4, 3.0, 4.0 eV
Trap site-energy change: 0.6 eV; host sites: 512
Cation occupation per spin n_A: 0.0919
Bond density-matrix element: 0.1109
Semilocal gap: 4.000 eV; corrected gap: 5.796 eV
delta_v: -1.224 eV; delta_c: 0.571 eV; G: 1.796 eV
Correction at valence-band bottom: -1.054 eV
Hole trap: semilocal level above VBM 0.286 eV
Hole trap: w_c 0.0010, w_c*G 0.002 eV, s 0.078 eV
Electron trap: semilocal level above VBM 3.714 eV
Electron trap: w_c 0.9990, w_c*G 1.794 eV, s 1.744 eV
Interstitial: semilocal level above VBM 2.093 eV
Interstitial weights w_v, w_c, w_L: 0.0423, 0.0159, 0.9418
delta_L filled, empty: -1.937, 1.831 eV
Estimated s filled, empty: -0.642, 2.906 eV
Diagonalized s filled, empty: -0.665, 2.944 eV
Path-averaged correction, filled: -1.8895 eV
Direct level change, filled: -1.8895 eV
Corrected filled level above VBM: 1.428 eV
Corrected empty level above VBM: 5.037 eV
Corrected empty level below CBM: 0.758 eV
Scissor s, orbital L moved with valence: 0.016 eV
Scissor s, orbital L moved with conduction: 1.748 eV
U_L 1.0 eV: s filled 0.710 eV, s empty 1.653 eV
U_L 2.5 eV: s filled 0.016 eV, s empty 2.308 eV
U_L 4.0 eV: s filled -0.665 eV, s empty 2.944 eV
Total-energy correction, absolute: -0.090 eV
Total-energy level shift from VBM: 1.135 eV
U_A and U_B exchanged: G 1.796 eV, delta_v -0.571 eV
Exchanged: total-energy shift from VBM 0.519 eV
Exchanged: s filled -1.248 eV
Cluster inputs: bath +/-4.0 eV, hopping 0.4 eV
Cluster removal: exact -1.901, one-shot -1.911 eV
Cluster addition: exact 1.901, one-shot 1.911 eV
Self-consistent G: 1.934 eV
Self-consistent s filled, empty: -0.614, 3.144 eV
216-site host: G 1.795 eV
216-site s filled, empty: -0.665, 2.944 eV
216-site s hole, electron trap: 0.081, 1.741 eV
Rough Huang-Rhys factor 10, phonon 50 meV
Neglected lattice relaxation: 0.50 eV
Rough permittivity 20, cubic cell edge 1.6 nm
Image-charge error with ions relaxed, unit charge: 0.064 eV
Rough gap slope 0.3 meV/K, 300 to 400 K
Gap narrowing on heating: 0.030 eV
ALL CHECKS PASSED
```
